Question: for a metal electrode film modelled as Na(110), which way and how far does the lattice correction to the surface energy move if I (a) enlarge the ion core, (b) expose (100) instead of (110), or (c) stretch the film along its normal? One change at a time, each from the same starting point.

Setup and conventions

I use Hartree atomic units in formulas (lengths in bohr, e²/4πε₀ = 1). δv is the potential energy of an electron. The metal fills x < 0, and the jellium background is n₊ = n₀ there and zero outside.

Inputs: core radius rc = 1.67 bohr. Assumed for the model: a bcc lattice, one conduction electron per ion, and a density parameter rs = 4 bohr. Then n₀ = 3/(4π rs³), the cube edge is a = (8π/3)^(1/3) rs, and the (110) spacing is d = a/√2 = 5.74 bohr. Ion planes sit at x = −d/2, −3d/2, and so on. I require rc < d/2 throughout, so no core crosses the background edge.

The perturbation

Let u be the distance from the nearest plane, 0 ≤ u ≤ d/2. A plane of point ions minus its own slab of background gives, after averaging over the plane,

2πn₀[d u − (u² + d²/4)] = −2πn₀(d/2 − u)².

It vanishes outside the slab. An Ashcroft core has zero potential for r < rc, which removes the Coulomb attraction there and adds 2πn₀d(rc − u) for u < rc. So

δv = 2πn₀[d(rc − u)θ(rc − u) − (d/2 − u)²], with θ the unit step,

and δv = 0 for x > 0. Averaging over one spacing:

⟨δv⟩ = A − B, A = 2πn₀rc², B = πn₀d²/6.

The surface energy

To first order in δv, the electrons keep their jellium density n(x) and contribute ∫δv n dx. I split n into n₊ and n − n₊. The n₊ part joins the ion–ion and background–background terms; its change on cleavage, per new surface, is the classical cleavage energy σ_cl. The core energy in n₊ is the same per ion before and after cleavage, because rc < d/2, and cancels. What remains is

σ_ps = ∫δv(x)[n(x) − n₊(x)]dx,

to be added to σ_cl and the jellium surface energy.

For n(x) I assume a model profile: n = n₀(1 − ½e^(βx)) inside and ½n₀e^(−βx) outside, with an assumed β = 1.2 bohr⁻¹. Inside, electrons are missing in the amount ½n₀e^(βx). Integrating over one cell and summing the geometric series over layers gives

σ_ps = (2πn₀²/β³)(1 − Q), Q = y cosh(βrc)/sinh y, y = βd/2.

For β → 0 this tends to −n₀⟨δv⟩/(2β): a slowly varying depletion sees the mean alone.

Starting point

A = 1.78 eV and B = 1.75 eV, so ⟨δv⟩ = 0.0249 eV. The two terms nearly cancel. With Q = 0.830, σ_ps = 0.835 meV/Å².

My first guess was a negative σ_ps, since the mean is positive and electrons are missing inside. That guess is wrong here. The depletion is largest at the edge, and between the edge and the first core δv is attractive. The electrons missing there cost energy, and for this β their contribution wins. So I take the direction of each change from the mean, and check it against Q before I trust it for σ_ps.

(a) Larger core: rc from 1.67 to an assumed 1.75 bohr

Reasoning: a larger core removes more attraction, so δv rises or stays equal everywhere. Electrons are missing inside, so σ_ps must fall. For a small step δ = rc′ − rc,

Δ⟨δv⟩ ≈ 4πn₀rc δ,
Δσ_ps ≈ −(2πn₀²/β²)(y/sinh y) sinh(βrc) δ.

These predict 0.170 eV and −0.378 meV/Å².

Calculation with the full formulas: Δ⟨δv⟩ = 0.174 eV and Δσ_ps = −0.397 meV/Å². The signs agree, and both estimates are within a tenth of the full changes. Neither the jellium energy nor σ_cl contains rc, so this Δσ_ps is the change of the whole first-order surface energy.

(b) Other face: (110) to (100)

Reasoning: n₀ and rc stay, and the spacing drops from a/√2 to a/2. That halves d², so B halves and A does not move. The mean must rise by B/2 = 0.877 eV. The jellium profile does not know the face, so β stays too. Since y/sinh y decreases with y, a smaller d raises Q and lowers σ_ps. For the size I replace sinh y by e^y/2 on both faces:

Q(100)/Q(110) ≈ (1/√2) exp[y(1 − 1/√2)] = 1.94.

This takes Q above 1, so σ_ps should change sign, with Δσ_ps ≈ −3.84 meV/Å².

Calculation: ⟨δv⟩ = 0.902 eV on (100), and σ_ps = −3.06 meV/Å², a change of −3.89 meV/Å². The sign does change. This is the face dependence of σ_ps alone; to rank the faces by total surface energy I would have to evaluate σ_cl for each.

(c) Stretch along the normal: d multiplied by an assumed 1.02

I hold the in-plane lattice, rc and β fixed. The charge per plane n₀d is then fixed, so n₀ falls as 1/d.

Reasoning: A varies as 1/d and B as d. Both changes lower the mean, by about (A + B)ε for a small fractional stretch ε. With a starting mean this close to zero, I expect its sign to flip.

For σ_ps two effects compete. The prefactor n₀² falls, which shrinks a positive σ_ps. But Q falls as well, which raises it. Differentiating at fixed n₀d,

Δσ_ps ≈ (2πn₀²/β³)[−2(1 − Q) + Q(y coth y − 1)]ε.

The bracket is 1.70, so the fall of Q wins and σ_ps rises. The predictions are Δ⟨δv⟩ ≈ −0.0706 eV and Δσ_ps ≈ 0.167 meV/Å².

Calculation: Δ⟨δv⟩ = −0.0700 eV, which leaves ⟨δv⟩ = −0.0451 eV, now negative. Δσ_ps = 0.156 meV/Å², positive as predicted. The jellium energy depends on n₀ and σ_cl on the lattice, so I claim the change of σ_ps and not of the total.

Answer

Change | ⟨δv⟩ | σ_ps | Δσ_ps (meV/Å²)
(a) larger core | rises | falls | −0.397
(b) (110) to (100) | rises | falls, changes sign | −3.89
(c) normal stretch | falls, changes sign | rises | 0.156

In all three cases σ_ps moves against the mean. Its own sign is a separate matter: at the starting point both ⟨δv⟩ and σ_ps are positive, because the depletion weights the attractive outer strip more than the average does.